# Why W(NMe2)6 counts eighteen electrons: lone pairs in Th symmetry

Inversion through the tungsten atom fixes half of the answer before any energy is known. A metal d orbital is even under inversion. The six nitrogen lone pairs of W(NMe\(_2\))\(_6\) form three trans pairs, and each trans pair gives one even and one odd combination. At most three lone-pair combinations can therefore reach the d shell, and the three odd ones cannot. The rest of the argument must show that the three even combinations meet d orbitals left free by the sigma bonds. This depends on how the amide groups are turned.

## The geometry and its group

Put tungsten at the origin and the nitrogen atoms at equal distances on \(\pm x,\pm y,\pm z\). Each amide nitrogen is planar: the W–N bond and the two N–C bonds lie in one plane. The lone pair is the nitrogen p orbital perpendicular to that plane. In the Th arrangement trans groups are coplanar, and the lone pairs point as follows:

- on the nitrogens at \(\pm z\), along \(x\);
- on the nitrogens at \(\pm x\), along \(y\);
- on the nitrogens at \(\pm y\), along \(z\).

The 24 operations of Th are the three cyclic permutations of \((x,y,z)\) combined with the eight choices of sign. They carry this set of lone pairs into itself, up to sign. A fourfold rotation about \(z\) does not: it turns the lone pair at \(+z\) from \(x\) to \(y\), where that nitrogen has its N–C bonds. The WN\(_6\) core is octahedral, but the molecule is not of Oh symmetry.

To find what the lone pairs span, count for each operation the orbitals that stay in place, with their signs. A twofold rotation about \(z\) leaves the nitrogens at \(\pm z\) in place and reverses their lone pairs, giving \(-2\). The reflection \(z\to-z\) leaves four nitrogens in place. The lone pairs at \(\pm x\), along \(y\), keep their sign; those at \(\pm y\), along \(z\), change it. The sum is zero. Inversion and the threefold operations move every nitrogen, and also give zero.

The sigma orbitals point at the metal and keep their sign whenever their nitrogen stays in place. Their characters are thus the numbers of unmoved nitrogens.

| | \(E\) | \(3C_2\) | \(8C_3\) | \(i\) | \(3\sigma\) | \(8S_6\) |
|---|---|---|---|---|---|---|
| lone pairs | 6 | −2 | 0 | 0 | 0 | 0 |
| sigma | 6 | 2 | 0 | 0 | 4 | 0 |
| Ag | 1 | 1 | 1 | 1 | 1 | 1 |
| Eg | 2 | 2 | −1 | 2 | 2 | −1 |
| Tg | 3 | −1 | 0 | 3 | −1 | 0 |
| Tu | 3 | −1 | 0 | −3 | 1 | 0 |

Here Eg is treated as one real two-dimensional representation. Adding rows gives

\[
\Gamma_{\rm lone}=T_g+T_u,\qquad
\Gamma_\sigma=A_g+E_g+T_u .
\]

On the metal, 6s is Ag and the three 6p orbitals are Tu. The orbitals \(d_{z^2}\) and \(d_{x^2-y^2}\) form Eg, while \(d_{xy},d_{yz},d_{zx}\) form Tg. The sigma bonds use Ag, Eg and Tu. The Tg d orbitals have no sigma partner, and the even lone-pair combinations have their symmetry.

## One trans pair for each d orbital

Let \(\chi_{+z}\) and \(\chi_{-z}\) be the lone pairs on the \(z\) axis, both with their positive lobe towards \(+x\). Inversion exchanges the two atoms and reverses a p orbital, so \(\chi_{+z}\to-\chi_{-z}\). The normalized combinations of definite parity are

\[
g_z=\frac{\chi_{+z}-\chi_{-z}}{\sqrt2}\ \text{(even)},\qquad
u_x=\frac{\chi_{+z}+\chi_{-z}}{\sqrt2}\ \text{(odd)}.
\]

The normalization neglects the small overlap between trans lone pairs. Let \(S_\pi=\langle d_{zx}|\chi_{+z}\rangle\). Since \(d_{zx}\) is even, \(\langle d_{zx}|\chi_{-z}\rangle=-S_\pi\), and

\[
\langle d_{zx}|g_z\rangle=\frac{S_\pi-(-S_\pi)}{\sqrt2}=\sqrt2\,S_\pi ,
\qquad
\langle d_{zx}|u_x\rangle=\frac{S_\pi-S_\pi}{\sqrt2}=0 .
\]

The other four lone pairs do not overlap \(d_{zx}\). Those at \(\pm x\) are odd in \(y\), while \(d_{zx}\) is even in \(y\). Those at \(\pm y\) are even in \(x\), while \(d_{zx}\) is odd in \(x\). Each Tg d orbital therefore meets one trans pair of lone pairs. Cyclic permutation gives the other two cases: \(d_{xy}\) meets the pair on the \(x\) axis, and \(d_{yz}\) the pair on the \(y\) axis.

A ligand with two pi pairs, such as a halide, would be different. Four ligand orbitals would then meet \(d_{zx}\), and their normalized combination would have overlap \(4S_\pi/\sqrt4=2S_\pi\). The squared overlap is \(4S_\pi^2\), against \(2S_\pi^2\) for the amide. Amides reach the same number of d orbitals, with half the squared overlap for each, at equal \(S_\pi\).

## Counting by rank

The electron count can be put as a solvable problem. Take nine metal orbitals (one s, three p, five d) and twelve ligand orbitals (six sigma, six lone pairs). Let \(M\) be the \(9\times12\) matrix of their overlaps. A ligand combination with coefficient vector \(c\) has no overlap with any metal orbital if \(Mc=0\). The number of independent combinations that do couple is the rank of \(M\). The singular value decomposition of \(M\) pairs each of them with one metal combination. Each such pair of orbitals gives one bonding orbital, which holds two electrons:

\[
N_{\rm bond}=2\,\mathrm{rank}\,M .
\]

With tungsten counted as d\(^0\) and each amide as an anion, every ligand brings one sigma pair and one lone pair, 24 electrons in all. A count with neutral fragments gives the same total: six electrons from tungsten and three from each of six NMe\(_2\) radicals.

Symmetry splits \(M\) into blocks. Ag contributes rank 1, Eg rank 2 and Tg rank 3. Tu needs more care, because it occurs twice among the ligand orbitals and once on the metal. For the \(x\) component, the sigma combination is

\[
s_x=\frac{\sigma_{+x}-\sigma_{-x}}{\sqrt2}.
\]

Let one sigma hybrid overlap \(p_x\) by \(S_\sigma\) and one lone pair overlap it by \(S'_\pi\). Two equal contributions add in each combination, so the block is the single row

\[
\bigl(\langle p_x|s_x\rangle,\ \langle p_x|u_x\rangle\bigr)
=\sqrt2\,\bigl(S_\sigma,\ S'_\pi\bigr).
\]

A single nonzero row has rank 1, and three components give rank 3. The total is

\[
\mathrm{rank}\,M=1+2+3+3=9,\qquad N_{\rm bond}=18 .
\]

Without lone pairs the Tg block is absent, while Tu keeps rank 3. The rank is then 6 and the count is 12. This is the limit of six pure sigma donors. Lone pairs raise the count by six because of Tg alone.

The remaining \(24-18=6\) electrons occupy the three combinations orthogonal to the metal set. For the \(x\) component,

\[
n_x=\frac{S_\sigma\,u_x-S'_\pi\,s_x}{\sqrt{S_\sigma^2+S_\pi'^2}},\qquad
\langle p_x|n_x\rangle=\frac{\sqrt2\,(S_\sigma S'_\pi-S'_\pi S_\sigma)}{\sqrt{S_\sigma^2+S_\pi'^2}}=0 .
\]

Its lone-pair weight, with the ligand orbitals treated as orthonormal, is

\[
w=\frac{S_\sigma^2}{S_\sigma^2+S_\pi'^2}.
\]

This corrects a loose reading of the symmetry argument. The Tu lone pairs are not forbidden to interact with tungsten: they have the symmetry of 6p. They compete for 6p with the sigma pairs, and three p orbitals can bind only three of the six Tu combinations. The nonbonding orbital is mostly lone pair if \(S_\sigma\gg S'_\pi\).

Overlap is used here as a guide to coupling. Zeros due to symmetry hold equally for the Hamiltonian matrix. The exact mixture in \(n_x\) does not carry over, but the counting does, since one metal orbital can couple directly to only one combination of two ligand orbitals.

For numbers, give the metal orbitals the Gaussian exponent 0.15 bohr\(^{-2}\) and the nitrogen orbitals 0.40 bohr\(^{-2}\), at a distance of 2.00 Å. The sigma orbital is an sp\(^2\) hybrid. These are round model choices, not fitted tungsten orbitals. Numerical integration gives \(S_\pi=0.3356\), and for the Tg combination 0.4746, which is \(\sqrt2\times0.3356\). For metal p the overlaps are \(S_\sigma=0.490\) and \(S'_\pi=0.158\) in magnitude, so

\[
w=\frac{0.490^2}{0.490^2+0.158^2}=\frac{0.240}{0.240+0.025}\approx0.91 .
\]

## Turning the amides

Six planar amides on an octahedral core do not by themselves guarantee eighteen electrons. Turn every lone pair by an angle \(\phi\) about its W–N axis, keeping inversion and the threefold axis. On the \(z\) axis the lone pairs then point along \(\cos\phi\,\hat x+\sin\phi\,\hat y\), and the other axes follow by cyclic permutation. The even combination \(g_z\) now overlaps two d orbitals:

\[
\langle d_{zx}|g_z\rangle=\sqrt2S_\pi\cos\phi,\qquad
\langle d_{yz}|g_z\rangle=\sqrt2S_\pi\sin\phi .
\]

Order the d orbitals as the Th partners of \(g_z,g_x,g_y\), namely \(d_{zx},d_{xy},d_{yz}\). The \(3\times3\) overlap matrix is

\[
K=\sqrt2\,S_\pi\,(\cos\phi\,I+\sin\phi\,P),
\]

where \(P\) is a cyclic permutation. Its eigenvalues are the cube roots of unity, \(e^{2\pi ij/3}\) with \(j=0,1,2\). Because \(K\) commutes with its transpose, its singular values are the moduli of its eigenvalues:

\[
\kappa_j^2=2S_\pi^2\left|\cos\phi+\sin\phi\,e^{2\pi ij/3}\right|^2
=2S_\pi^2\left[1+\sin2\phi\,\cos\frac{2\pi j}{3}\right].
\]

Thus

\[
\kappa_0^2=2S_\pi^2(1+\sin2\phi),\qquad
\kappa_{1,2}^2=2S_\pi^2\left(1-\tfrac12\sin2\phi\right).
\]

At \(\phi=0\) all three are equal, as Th requires. At \(\phi=-45^\circ\), \(\kappa_0\) vanishes. The combination \((g_x+g_y+g_z)/\sqrt3\) then overlaps no d orbital, and \((d_{xy}+d_{yz}+d_{zx})/\sqrt3\) receives no lone pair. The rank falls to 8 and the count to 16. Numerical integration at this angle gives the same 16.

The count jumps, but the bonding does not. Close to the special angle, put \(\phi=-45^\circ+\delta\) with \(\delta\) in radians. Then \(\sin2\phi=-\cos2\delta\), and

\[
\kappa_0^2=2S_\pi^2(1-\cos2\delta)\approx4S_\pi^2\delta^2 .
\]

A molecule turned slightly away from \(-45^\circ\) would formally count eighteen while its third pi bond was very weak. An electron count is informative when every counted coupling is substantial, as it is for the model overlaps at \(\phi=0\), where the nine singular values of \(M\) lie between 0.47 and 0.77.

The sixteen also refers to the lone pairs alone. The nitrogen p orbitals in the N–C bonds are turned by a further \(90^\circ\), which changes the sign of \(\sin2\phi\). At \(\phi=-45^\circ\) they have \(\kappa_0^2=4S_\pi^2\) if their p character is taken as complete. The empty d combination could therefore receive some density from N–C bonding pairs, which lie lower and are poorer donors.

## Does the pi bonding favour Th?

The sum of the squared overlaps does not depend on \(\phi\):

\[
\kappa_0^2+\kappa_1^2+\kappa_2^2
=2S_\pi^2\left(3+\sin2\phi-\sin2\phi\right)=6S_\pi^2 .
\]

To connect this with energy, take orthogonal orbitals, a common gap \(\Delta>0\) from lone pair up to d orbital, and a coupling \(\beta_j\) proportional to \(\kappa_j\). With the lone-pair energy as zero, each pair of levels obeys \(E(E-\Delta)=\beta_j^2\). The lower root is

\[
E_j=\frac{\Delta}{2}-\sqrt{\frac{\Delta^2}{4}+\beta_j^2},
\]

so the lone pair is lowered by

\[
\lambda(\beta_j^2)=\sqrt{\frac{\Delta^2}{4}+\beta_j^2}-\frac{\Delta}{2}
\approx\frac{\beta_j^2}{\Delta}\quad(\beta_j\ll\Delta).
\]

At this leading order the total lowering is independent of \(\phi\). Beyond it, \(\lambda\) is a concave function of \(\beta_j^2\), since its second derivative is \(-\tfrac14(\Delta^2/4+\beta_j^2)^{-3/2}<0\). For a fixed sum, a concave function gives the largest total when the three arguments are equal. That occurs for \(\sin2\phi=0\), the Th arrangements. Within this model pi bonding therefore favours Th, but only through a higher-order term. The model leaves out the N–C bonding pairs, other interactions between ligands and crowding between methyl groups, so it does not establish what sets the orientation in the real molecule.

## The same pattern in a computed molecule

W(NH\(_2\))\(_6\) replaces each methyl by hydrogen and keeps the nitrogen lone pairs. Its geometry is held fixed in Th symmetry, with W–N 2.00 Å, N–H 1.02 Å and H–N–H 110°. The main level of theory is restricted Hartree–Fock with density fitting and a scalar relativistic effective core potential on tungsten. It omits electron correlation and spin-orbit coupling.

The occupied orbitals can be sorted by the three mirror planes, which form the subgroup D2h. There Tg splits into three Bg blocks and Tu into three Bu blocks. The calculation finds 10 occupied orbitals in Ag, 6 in each Bu, 2 in each Bg and none in Au: \(10+18+6=34\) pairs. The two in each Bg block are one lone-pair orbital and one N–H bonding orbital, since the in-plane nitrogen p orbitals also span Tg + Tu.

In the larger basis, of 141 functions, the highest Tu level is the highest occupied level, at −9.18 eV. The highest Tg level lies at −10.72 eV:

\[
\varepsilon(T_u)-\varepsilon(T_g)=-9.18-(-10.72)=1.54\ \text{eV}.
\]

The smaller basis, of 98 functions, gives 1.30 eV, so the separation moves by 0.24 eV between the two. This is not a systematic convergence test, because the smaller basis has f functions on tungsten and the larger one does not. In these two basis sets, neither of which has polarization functions on hydrogen, the separation is roughly 1.3 to 1.5 eV. A basis uncertainty of at least a few tenths remains. The hybrid functional PBE0 in the smaller basis gives 1.15 eV. The absolute levels depend much more on the method: the highest Tu level is −9.64 eV in Hartree–Fock and −6.11 eV in PBE0, in the same basis.

The cause of the separation can be examined by removing the tungsten d functions from the Tg block, with the Fock matrix held fixed. The highest Tg level then rises by 1.62 eV in the larger basis, to \(-10.72+1.62=-9.10\) eV. This is 0.08 eV above the Tu level. Interaction with the d functions thus accounts for the whole separation in this frozen-field comparison. In the model, lone pairs on cis nitrogens have zero mutual overlap in Th, so direct overlap between neighbouring lone pairs does not split Tg from Tu. A lone pair can still interact with the sigma and N–H bonding pairs of its neighbours. Once the d functions are removed, all remaining interactions together leave a separation of 0.08 eV in this basis, and of \(1.54-1.30=0.24\) eV in the smaller basis, which has f functions on tungsten. In both cases Tg then lies above Tu.

Removing the valence p functions of tungsten from the Tu block, while keeping the filled 5p orbital, raises the highest Tu level by 0.04 eV. That orbital is 90 % lone pair and 4 % tungsten p. It is nearly nonbonding towards 6p. This alone does not show how strongly 6p binds the sigma pairs. The rise also depends on the basis, because ligand functions can partly take the place of the diffuse tungsten p functions that were removed. The agreement of the 90 % lone-pair weight with the model's 91 % should not be pressed, because the model's exponents were chosen freely.

The highest Tg orbital is 71 % lone pair and 22 % tungsten d. Three such orbitals, each holding two electrons, place \(6\times0.22\approx1.3\) electrons in the Tg d orbitals. The full Tg population is 1.54, so about 0.2 electrons come from the lower, mainly N–H bonding, Tg orbitals. The Eg d population is 1.23. These are Mulliken populations, which depend on the basis: the Eg value was 0.83 in the smaller one, and the valence p population changes from 0.12 to 0.49. They still show what the number eighteen does not mean. Eighteen electrons occupy ligand combinations that symmetry allows to couple to the metal, but in this analysis most of their density stays on the ligands.

## From the model to W(NMe2)6

The distance of 2.00 Å is a round value of the size expected for a W(VI)–amide bond. The largest chemical change in the computed molecule is the loss of the methyl groups. For planar HNH\(_2\) and HNMe\(_2\), Hartree–Fock lone-pair levels are −10.35 and −8.96 eV, so methyl raises the level by 1.39 eV. These values are for a small basis without polarization or diffuse functions. If the d level stayed in place, \(\Delta\) would shrink and donation would grow. This shift belongs to the free amine and cannot simply be added to the levels of the complex, where the d orbitals also respond to the more electron-rich ligands.

A real molecule, in a crystal or in thermal motion, need not keep ideal Th symmetry. For a common turn of \(\phi=10^\circ\), \(\sin2\phi=0.34\). One squared pi overlap rises by 34 % and the other two fall by 17 %, relative to Th, while the count remains 18. For \(\phi=-10^\circ\) the signs reverse: one falls by 34 % and two rise by 17 %. The count is thus robust against modest turning of this kind.

For a precursor chemist, the count tells which tungsten valence orbitals can take part in bonding, not how many electrons they hold. It does not predict volatility or the path of thermal decomposition. Those also depend on intermolecular forces and reaction barriers, which are absent here. The numerical output below gives the remaining values for the two bases and for PBE0.

## Computed results

```
Lone pairs span: Tg + Tu
Sigma pairs span: Ag + Eg + Tu
Metal d orbitals span: Eg + Tg
Model Gaussian exponents, metal and N: 0.15, 0.40 bohr^-2
Model W-N distance: 2.00 angstrom
Single lone-pair/d overlap S_pi: 0.3356
Tg combination/d overlap: 0.4746
Metal p overlap with one sigma hybrid: 0.4899
Metal p overlap with one lone pair: 0.1576
Lone-pair weight of model nonbonding Tu: 90.6 %
Bonding electrons, sigma only: 12
Bonding electrons, Th with lone pairs: 18
Ligand electrons left nonbonding in Th: 6
Bonding electrons at phi = -45 degrees: 16
W(NH2)6 geometry: W-N 2.00, N-H 1.02 angstrom; H-N-H 110 deg
Occupied orbitals per D2h block: Ag 10, each Bu 6, each Bg 2, Au 0
RHF small basis (98 functions): top Tu -9.64, top Tg -10.94, HOMO -9.64 eV
  Tu minus Tg: 1.30 eV
  top Tg: lone pair 72 %, W d 20 %
  top Tu: lone pair 91 %, W p 3 %
  W populations: d(Tg) 1.45, d(Eg) 0.83, valence p 0.12 e
  rise of top Tg without W d: 1.54 eV
  rise of top Tu without valence W p: 0.05 eV
Planar HNH2 and HNMe2 lone-pair levels (RHF): -10.35, -8.96 eV
Methyl shift of lone-pair level: +1.39 eV
PBE0 small basis (98 functions): top Tu -6.11, top Tg -7.26, HOMO -6.11 eV
  Tu minus Tg: 1.15 eV
  top Tg: lone pair 65 %, W d 28 %
  top Tu: lone pair 90 %, W p 4 %
  W populations: d(Tg) 2.01, d(Eg) 0.93, valence p 0.13 e
  rise of top Tg without W d: 1.22 eV
  rise of top Tu without valence W p: 0.07 eV
PBE0 minus RHF, Tu minus Tg: -0.15 eV
RHF large basis (141 functions): top Tu -9.18, top Tg -10.72, HOMO -9.18 eV
  Tu minus Tg: 1.54 eV
  top Tg: lone pair 71 %, W d 22 %
  top Tu: lone pair 90 %, W p 4 %
  W populations: d(Tg) 1.54, d(Eg) 1.23, valence p 0.49 e
  rise of top Tg without W d: 1.62 eV
  rise of top Tu without valence W p: 0.04 eV
Basis shift of Tu minus Tg: +0.24 eV
Basis shift of d(Tg) population: +0.09 e
```
